# Compensation and impurity-limited mobility at fixed electron density: verification in Python

```python
"""
RESULT UNDER TEST
At fixed free-electron density n, with all impurities ionized and screening by
free electrons only, and with electron-electron collisions neglected, the Born
impurity-limited mobility obeys
    mu(K) / mu(0) = (1 - K) / (1 + K),   K = N_A / N_D,
so K = 1/2 lowers it threefold relative to uncompensated material (N_D = n).
Symbols: N_D, N_A donor and acceptor densities; N_I = N_D + N_A;
lambda screening length; k wave number; x = E / kT; a = effective Bohr radius;
eta = 1 / (k a) Coulomb coupling; b = 4 k^2 lambda^2;
L(b) = ln(1 + b) - b / (1 + b).
The Gaussian e^2 is represented by e2 = e^2 / (4 pi eps0) in J m.
Example: lightly doped GaN drift layer, rough parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, expit, roots_genlaguerre
from scipy.special import spherical_jn, spherical_yn

hbar, kB, q_e = const.hbar, const.k, const.e
e2 = q_e**2 / (4 * np.pi * const.epsilon_0)
mass_ratio, eps, T0 = 0.2, 9.0, 300.0
m = mass_ratio * const.m_e
n = 1e16 * 1e6
K = 0.5
donor_depth_eV = 0.020
lattice_mobility = 1500e-4
a = eps * hbar**2 / (m * e2)


def wave_number(x, T=T0):
    return np.sqrt(2 * m * kB * T * x) / hbar


def debye_length(n_screen, T=T0):
    return np.sqrt(eps * kB * T / (4 * np.pi * e2 * n_screen))


def log_factor(b):
    return np.log1p(b) - b / (1 + b)


def rate_prefactor(x, N_I, T=T0):
    return 2*np.pi*N_I*e2**2*m / (eps**2 * hbar**3 * wave_number(x, T)**3)


def born_rate(x, N_I, n_screen, T=T0):
    b = 4 * (wave_number(x, T) * debye_length(n_screen, T))**2
    return rate_prefactor(x, N_I, T) * log_factor(b)


def mobility(rate):
    integral = quad(lambda x: x**1.5 * np.exp(-x) / rate(x), 0, 50,
                    limit=300, epsabs=0, epsrel=1e-8)[0]
    return q_e / m * integral / gamma(2.5)


def born_mobility(N_I, n_screen, T=T0):
    return mobility(lambda x: born_rate(x, N_I, n_screen, T))


def donor_density(n_free, ratio, neutral_per_ionized=0.0):
    """Solve charge neutrality for N_D at given free-electron density."""
    def excess(N_D):
        return (N_D / (1 + neutral_per_ionized) - ratio * N_D) / n_free - 1
    return brentq(excess, 0.1 * n_free, 1000 * n_free, xtol=1e-8 * n_free)


# Charge neutrality, solved numerically, against the closed counting formula
for ratio in (0.0, 0.25, 0.5, 0.75):
    total = donor_density(n, ratio) * (1 + ratio)
    assert abs(total / (n * (1 + ratio) / (1 - ratio)) - 1) < 1e-6
N_D = donor_density(n, K)
N_A = K * N_D
N_I = N_D + N_A

# Screening: the linear-response cloud around one ion must carry one charge
lam = debye_length(n)
cloud = quad(lambda s: 4 * np.pi * (s * lam)**2 * lam * n
             * e2 / (eps * s * lam * kB * T0) * np.exp(-s), 0, 60)[0]
assert abs(cloud - 1) < 1e-6

# Degeneracy: compressibility of the Fermi-Dirac gas by finite differences
N_c = 2 * (m * kB * T0 / (2 * np.pi * hbar**2))**1.5


def fermi_density(reduced_level):
    # substitution x = s^2 removes the square-root edge
    return N_c * 2 / np.sqrt(np.pi) * quad(
        lambda s: 2 * s * s * expit(reduced_level - s * s), 0, 8,
        epsabs=0, epsrel=1e-11)[0]


level = brentq(lambda y: fermi_density(y) / n - 1, -15, 5)
step = 1e-3
compressibility = (fermi_density(level + step)
                   - fermi_density(level - step)) / (2 * step * n)
assert abs(compressibility - 1) < 0.01

# Random charges: mean |sum Z exp(iqR)|^2 counts all ions, not the net charge
rng = np.random.default_rng(7)
samples = 40000
q_box = 2 * np.pi * np.array([1.0, 2.0, 1.0])
donors = rng.random((samples, 20, 3))
acceptors = rng.random((samples, 10, 3))
partners = donors[:, :10] + 0.01 * rng.standard_normal((samples, 10, 3))


def amplitude(positions):
    return np.exp(1j * (positions @ q_box)).sum(axis=1)


reference = np.mean(abs(amplitude(rng.random((samples, 10, 3))))**2)
random_ratio = np.mean(abs(amplitude(donors)
                           - amplitude(acceptors))**2) / reference
paired_ratio = np.mean(abs(amplitude(donors)
                           - amplitude(partners))**2) / reference
# statistical error of each ratio is about 0.7 percent
assert abs(random_ratio / 3 - 1) < 0.03
assert abs(paired_ratio - 1) < 0.06

# Golden rule with explicit angular quadrature against the closed rate
for x in (0.5, 3.0, 8.0):
    k = wave_number(x)

    def integrand(u):
        t = np.exp(u)                       # t = 1 - cos(theta)
        V_q = 4 * np.pi * e2 / (eps * (2 * k * k * t + 1 / lam**2))
        return t * t * (V_q * 1e40)**2      # scaled to avoid tiny numbers
    angular = quad(integrand, -30, np.log(2), limit=300,
                   epsabs=0, epsrel=1e-9)[0] * 1e-80
    density_of_states = m * k / (2 * np.pi**2 * hbar**2)
    golden = 2 * np.pi / hbar * N_I * density_of_states * angular / 2
    assert abs(golden / born_rate(x, N_I, n) - 1) < 1e-5

# Mobility average against the drift of a Boltzmann distribution in a force
p_nodes, p_weights = np.polynomial.legendre.leggauss(200)
p = 3.5 * (p_nodes + 1)
p_w = 3.5 * p_weights
c, c_w = np.polynomial.legendre.leggauss(12)
P, C = np.meshgrid(p, c, indexing="ij")
W = np.outer(p_w * p**2, c_w)
pz, perp2 = P * C, P**2 * (1 - C**2)
d = 1e-4
slope = (np.exp(-perp2 - (pz + d)**2) - np.exp(-perp2 - (pz - d)**2)) / (2*d)
drift_time = (-np.sum(W * pz * slope / born_rate(P**2, n, n))
              / np.sum(W * np.exp(-P**2)))
mu_0 = born_mobility(n, n)
assert abs(q_e / m * drift_time / mu_0 - 1) < 1e-3


def partial_wave_sigma(eta, k_lambda, h=0.03):
    """k^2 times transport cross section: [attractive, repulsive] ion.
    Radial equation in units of 1/k, Numerov recursion for ratios."""
    l = np.arange(int(7 * k_lambda) + 11)
    sign = np.array([[-1.0], [1.0]])
    centrifugal = l * (l + 1.0)

    def T_num(r):
        potential = sign * (2 * eta * np.exp(-r / k_lambda) / r)
        return h * h / 12 * (centrifugal / r**2 + potential - 1)
    c1 = sign * eta / (l + 1)
    R = (2.0**(l + 1) * (1 + 2 * c1 * h) / (1 + c1 * h)
         * (1 - T_num(2 * h)) / (1 - T_num(h)))
    last = int((14 * k_lambda + 20) / h)
    for i in range(2, last):
        R = 12 / (1 - T_num(i * h)) - 10 - 1 / R
    r1, r2 = (last - 1) * h, last * h
    rho = R * (1 - T_num(r1)) / (1 - T_num(r2))
    delta = np.arctan(
        (rho * r1 * spherical_jn(l, r1) - r2 * spherical_jn(l, r2))
        / (rho * r1 * spherical_yn(l, r1) - r2 * spherical_yn(l, r2)))
    change = np.sin(delta[:, :-1] - delta[:, 1:])**2
    return 4 * np.pi * np.sum((l[:-1] + 1) * change, axis=1)


# Weak coupling: solved waves must give Born, equal signs and the factor 3
# within numerical error, which here exceeds the true departure from 3
weak_eta, weak_kl = 0.002, 5.0
weak = partial_wave_sigma(weak_eta, weak_kl, h=0.02)
weak_born = 2 * np.pi * weak_eta**2 * log_factor(4 * weak_kl**2)
assert np.all(abs(weak / weak_born - 1) < 0.02)
assert abs(weak.mean() / weak_born - 1) < 0.003
weak_ratio = (N_D * weak[0] + N_A * weak[1]) / (n * weak[0])
assert abs(weak_ratio - 3) < 0.03

# Main result in the Born approximation
mu_K = born_mobility(N_I, n)
assert abs(mu_0 / mu_K - 3) < 1e-5

# Beyond Born: full phase shifts at the example's own coupling
x_nodes, x_weights = roots_genlaguerre(8, 3.0)
k_nodes = wave_number(x_nodes)
sigma = np.array([partial_wave_sigma(1 / (k * a), k * lam) / k**2
                  for k in k_nodes])
speed = hbar * k_nodes / m


def node_mobility(rates):
    return q_e / m * np.sum(x_weights * x_nodes**-1.5 / rates) / gamma(2.5)


assert abs(node_mobility(born_rate(x_nodes, n, n)) / mu_0 - 1) < 0.005
mu_0_waves = node_mobility(speed * n * sigma[:, 0])
mu_K_waves = node_mobility(speed * (N_D * sigma[:, 0] + N_A * sigma[:, 1]))
k3 = wave_number(3.0)
coarse = partial_wave_sigma(1 / (k3 * a), k3 * lam)
fine = partial_wave_sigma(1 / (k3 * a), k3 * lam, h=0.015)
assert np.all(abs(coarse / fine - 1) < 2e-3)
born_3 = 2 * np.pi / (k3 * a)**2 * log_factor(4 * (k3 * lam)**2)

# Overlapping ions: unscreened scattering cut off at half the mean spacing


def cutoff_mobility(N):
    def rate(x):
        reach = 0.5 * N**(-1 / 3) * wave_number(x)**2 * a
        return rate_prefactor(x, N) * np.log1p(reach**2)
    return mobility(rate)


cutoff_ratio = cutoff_mobility(n) / cutoff_mobility(N_I)
ions_in_sphere = 4 * np.pi / 3 * lam**3 * N_I

# Incomplete ionization: neutral donors also respond and add screening;
# scattering by the neutral donors themselves is left out
neutral = 2 * n / N_c * np.exp(donor_depth_eV * q_e / (kB * T0))


def partly_ionized(ratio):
    N_don = donor_density(n, ratio, neutral)
    ionized = N_don / (1 + neutral)
    n_screen = n + ionized * neutral / (1 + neutral)
    return born_mobility(ionized + ratio * N_don, n_screen)


freeze_ratio = partly_ionized(0.0) / partly_ionized(K)

# Fixed donor density instead of fixed electron density
fixed_donor_ratio = mu_0 / born_mobility(n * (1 + K), n * (1 - K))

# Lattice scattering with an energy-independent lattice time
lattice_rate = q_e / (m * lattice_mobility)
total_0 = mobility(lambda x: born_rate(x, n, n) + lattice_rate)
total_K = mobility(lambda x: born_rate(x, N_I, n) + lattice_rate)
matth_0 = 1 / (1 / mu_0 + 1 / lattice_mobility)
matth_K = 1 / (1 / mu_K + 1 / lattice_mobility)
hot_0, hot_K = born_mobility(n, n, 450.0), born_mobility(N_I, n, 450.0)
thermal_speed = np.sqrt(3 * kB * T0 / m)
drift_speed = total_0 * 1e4                  # field 100 V/cm = 1e4 V/m


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Effective mass", mass_ratio, "m0")
show("Dielectric constant", eps)
show("Temperature", T0, "K")
show("Thermal energy kT", kB * T0 / q_e * 1e3, "meV")
show("Free-electron density n", n / 1e6, "cm^-3")
show("Compensation ratio K", K)
show("Donor density N_D", N_D / 1e6, "cm^-3")
show("Acceptor density N_A", N_A / 1e6, "cm^-3")
show("Ion density N_I", N_I / 1e6, "cm^-3")
show("Screening length", lam * 1e9, "nm")
show("Effective Bohr radius a", a * 1e9, "nm")
show("Wave number at 3kT", k3 * 1e-9, "nm^-1")
show("b at 3kT", 4 * (k3 * lam)**2)
show("L(b) at 3kT", log_factor(4 * (k3 * lam)**2))
show("Born time at 3kT, uncompensated", 1e12 / born_rate(3., n, n), "ps")
show("Born time at 3kT, compensated", 1e12 / born_rate(3., N_I, n), "ps")
show("Born mobility, uncompensated", mu_0 * 1e4, "cm^2/Vs")
show("Born mobility, compensated", mu_K * 1e4, "cm^2/Vs")
show("Born reduction factor", mu_0 / mu_K, form=".6f")
show("Sampled scattering ratio, random ions", random_ratio)
show("Sampled scattering ratio, tight pairs", paired_ratio)
show("Weak-coupling partial-wave factor", weak_ratio, form=".4f")
show("Reduction factor at fixed donor density", fixed_donor_ratio)
show("k a at 3kT", k3 * a)
show("Donor cross section / Born at 3kT", fine[0] / born_3)
show("Acceptor cross section / Born at 3kT", fine[1] / born_3)
show("Phase-shift mobility, uncompensated", mu_0_waves * 1e4, "cm^2/Vs")
show("Phase-shift mobility, compensated", mu_K_waves * 1e4, "cm^2/Vs")
show("Phase-shift reduction factor", mu_0_waves / mu_K_waves)
show("Ions in screening sphere, compensated", ions_in_sphere)
show("Reduction factor, half-spacing cutoff", cutoff_ratio)
show("Donor depth", donor_depth_eV * 1e3, "meV")
show("Neutral donors per ionized donor", neutral)
show("Reduction factor, incomplete ionization", freeze_ratio)
show("Effective density of states N_c", N_c / 1e6, "cm^-3")
show("Degeneracy change of 1/lambda^2", 100*(compressibility-1), "%", ".3f")
show("Lattice mobility", lattice_mobility * 1e4, "cm^2/Vs")
show("Total mobility, uncompensated", total_0 * 1e4, "cm^2/Vs")
show("Total mobility, compensated", total_K * 1e4, "cm^2/Vs")
show("Total reduction factor", total_0 / total_K)
show("Matthiessen mobility, uncompensated", matth_0 * 1e4, "cm^2/Vs")
show("Matthiessen mobility, compensated", matth_K * 1e4, "cm^2/Vs")
show("Born mobility at 450 K, uncompensated", hot_0 * 1e4, "cm^2/Vs")
show("Born mobility at 450 K, compensated", hot_K * 1e4, "cm^2/Vs")
show("Drift / thermal speed at 100 V/cm", drift_speed / thermal_speed)
print("PASS")
```

Output:

```
Effective mass: 0.2 m0
Dielectric constant: 9
Temperature: 300 K
Thermal energy kT: 25.85 meV
Free-electron density n: 1e+16 cm^-3
Compensation ratio K: 0.5
Donor density N_D: 2e+16 cm^-3
Acceptor density N_A: 1e+16 cm^-3
Ion density N_I: 3e+16 cm^-3
Screening length: 35.86 nm
Effective Bohr radius a: 2.381 nm
Wave number at 3kT: 0.6381 nm^-1
b at 3kT: 2094
L(b) at 3kT: 6.648
Born time at 3kT, uncompensated: 6.093 ps
Born time at 3kT, compensated: 2.031 ps
Born mobility, uncompensated: 4.576e+04 cm^2/Vs
Born mobility, compensated: 1.525e+04 cm^2/Vs
Born reduction factor: 3.000000
Sampled scattering ratio, random ions: 3.01
Sampled scattering ratio, tight pairs: 1.026
Weak-coupling partial-wave factor: 3.0072
Reduction factor at fixed donor density: 1.655
k a at 3kT: 1.519
Donor cross section / Born at 3kT: 0.9284
Acceptor cross section / Born at 3kT: 0.8501
Phase-shift mobility, uncompensated: 4.933e+04 cm^2/Vs
Phase-shift mobility, compensated: 1.693e+04 cm^2/Vs
Phase-shift reduction factor: 2.914
Ions in screening sphere, compensated: 5.794
Reduction factor, half-spacing cutoff: 2.639
Donor depth: 20 meV
Neutral donors per ionized donor: 0.01932
Reduction factor, incomplete ionization: 3.07
Effective density of states N_c: 2.244e+18 cm^-3
Degeneracy change of 1/lambda^2: -0.157 %
Lattice mobility: 1500 cm^2/Vs
Total mobility, uncompensated: 1402 cm^2/Vs
Total mobility, compensated: 1265 cm^2/Vs
Total reduction factor: 1.108
Matthiessen mobility, uncompensated: 1452 cm^2/Vs
Matthiessen mobility, compensated: 1366 cm^2/Vs
Born mobility at 450 K, uncompensated: 7.502e+04 cm^2/Vs
Born mobility at 450 K, compensated: 2.501e+04 cm^2/Vs
Drift / thermal speed at 100 V/cm: 0.005368
PASS
```
